# Mixed potential and galvanic area law for Al lines on TiN

## Premises and conventions

I treat Al lines standing on a conducting TiN film, both wetted by a cleaning solution. No outside circuit is connected. The premises of the model are these.

1. Al and TiN are in electrical contact, and ohmic drops in the solids and in the solution are left out. One electrode potential $E$, measured against one reference electrode, then applies to the whole wetted surface.
2. Metal dissolves on the exposed Al area $A_a$, and an oxidant is reduced on the exposed TiN area $A_c$. Reduction on Al and oxidation of TiN are left out, as are the reverse partial reactions.
3. Each partial current density is uniform over its own area.
4. The state is steady, so the interface stores no further charge.
5. Al is lost through the electrochemical reaction alone.

I count both partial currents as positive magnitudes. With Tafel kinetics the current densities are

$$
i_a(E)=i_{a0}\,e^{(E-E_a)/b_a},\qquad
i_k(E)=i_{c0}\,e^{-(E-E_c)/b_c}.
$$

Here $E_a$ and $E_c$ are the reference potentials at which the two densities equal $i_{a0}$ and $i_{c0}$. The slopes $b_a,b_c>0$ are natural-log slopes: a change of $E$ by $b$ changes the current by a factor $e$. The slope per decade is $b\ln 10$.

I also define the area ratio and an exponent that will recur:

$$
r=\frac{A_c}{A_a},\qquad n_0=\frac{b_c}{b_a+b_c},\qquad 1-n_0=\frac{b_a}{b_a+b_c}.
$$

## Mixed potential under Tafel control

First I let the oxidant concentration at the TiN surface equal its bulk value, so that the reduction current density is $i_k$. Without an outside circuit, the electrons released on Al per unit time equal those consumed on TiN:

$$
A_a i_{a0}\,e^{(E-E_a)/b_a}=A_c i_{c0}\,e^{-(E-E_c)/b_c}.
$$

The left side rises from zero without bound as $E$ increases, and the right side falls from arbitrarily large values to zero. Both are continuous, so there is one solution, $E_T$. Taking logarithms and collecting the terms in $E_T$ gives

$$
E_T\left(\frac1{b_a}+\frac1{b_c}\right)
=\frac{E_a}{b_a}+\frac{E_c}{b_c}+\ln\frac{A_c i_{c0}}{A_a i_{a0}}.
$$

Multiplying by $b_ab_c$ and dividing by $b_a+b_c$, I obtain

$$
\boxed{E_T=\frac{b_cE_a+b_aE_c+b_ab_c\ln\!\left(\dfrac{A_c i_{c0}}{A_a i_{a0}}\right)}{b_a+b_c}}
$$

Each reference potential is weighted by the slope of the *other* reaction. A steep partial current, which has a small $b$, therefore pulls the mixed potential towards its own reference potential.

## Dissolution current and area law

To get the dissolution current density I need $(E_T-E_a)/b_a$. Subtracting $E_a$ from the boxed result leaves

$$
E_T-E_a=\frac{b_a(E_c-E_a)+b_ab_c\ln(r\,i_{c0}/i_{a0})}{b_a+b_c}.
$$

Division by $b_a$ gives

$$
\frac{E_T-E_a}{b_a}=\frac{E_c-E_a}{b_a+b_c}+n_0\ln\frac{r\,i_{c0}}{i_{a0}}.
$$

I insert this into $i_a(E)$ and call the result $i_T$:

$$
i_T=i_1\,r^{n_0},\qquad
i_1=i_{a0}\left(\frac{i_{c0}}{i_{a0}}\right)^{n_0}
\exp\!\left(\frac{E_c-E_a}{b_a+b_c}\right).
$$

The constant $i_1$ is the Tafel dissolution current density at equal areas.

Faraday's law turns current density into etch rate. If the metal has molar volume $V_m$ and gives up $z$ electrons per atom, its surface recedes at

$$
v=\frac{V_m\,i}{zF}.
$$

Since $V_m$, $z$ and $F$ do not depend on area,

$$
\boxed{v\propto\left(\frac{A_c}{A_a}\right)^{b_c/(b_a+b_c)}\quad\text{(Tafel control)}}
$$

The exponent lies between 0 and 1. Enlarging the TiN area raises $E_T$, which speeds up dissolution but slows reduction on each unit of TiN. That feedback makes the growth sublinear.

The volume of metal lost per unit time is $A_av\propto A_c^{n_0}A_a^{1-n_0}$. At fixed TiN area, a smaller exposed Al area thus loses less metal in total, while its surface recedes faster.

## Finite supply of oxidant

I now let the oxidant be consumed at the TiN surface. Three further premises enter: reduction is first order in the oxidant concentration, the oxidant crosses a stagnant film by steady one-dimensional diffusion normal to the TiN, and electrical migration of the oxidant is left out.

Let $c_s$ and $c_b$ be the surface and bulk concentrations, $D$ the diffusion coefficient, $\delta$ the film thickness and $m$ the number of electrons taken up per oxidant molecule. The reduction current density $j$ obeys both

$$
j=i_k\frac{c_s}{c_b},\qquad
j=\frac{mFD(c_b-c_s)}{\delta}=i_L\left(1-\frac{c_s}{c_b}\right),
\qquad i_L=\frac{mFDc_b}{\delta}.
$$

The second relation gives $c_s/c_b=1-j/i_L$. With the abbreviation $\theta=j/i_L$, the first becomes

$$
j=i_k(1-\theta),\qquad\text{or}\qquad j=\frac{i_k i_L}{i_k+i_L}.
$$

The fraction $\theta$ lies between 0 and 1 and measures how far reduction is diffusion limited.

The current balance is now $i_a(E)=r\,j(E)$. Since $j$ falls continuously from $i_L$ to zero as $E$ rises, while $i_a$ rises from zero without bound, there is again one solution, $E_{\rm mix}$.

At this solution the balance reads

$$
i_{a0}\,e^{(E_{\rm mix}-E_a)/b_a}
=r(1-\theta)\,i_{c0}\,e^{-(E_{\rm mix}-E_c)/b_c}.
$$

This is the earlier Tafel balance with $r$ replaced by $r(1-\theta)$. I can therefore take over both earlier results with that replacement:

$$
E_{\rm mix}=E_T+\frac{b_ab_c}{b_a+b_c}\ln(1-\theta),
\qquad
i=i_1\,[\,r(1-\theta)\,]^{n_0}.
$$

Depletion lowers the mixed potential, because the logarithm is negative.

Charge balance also gives $i=r\,i_L\theta$. Equating the two expressions for $i$ leaves one equation for $\theta$:

$$
\theta=q\,(1-\theta)^{n_0},\qquad
q=\frac{i_1}{i_L}\,r^{\,n_0-1}=\left(\frac{r_*}{r}\right)^{1-n_0},
\qquad
r_*=\left(\frac{i_1}{i_L}\right)^{(b_a+b_c)/b_a}.
$$

At $r=r_*$ the Tafel current density $i_1r^{n_0}$ equals the supply limit $r\,i_L$.

## The two limits

**Diffusion limit, $r/r_*\to0$.** Here $q\to\infty$. Since $\theta<1$, the equation for $\theta$ gives $(1-\theta)^{n_0}=\theta/q<1/q\to0$. Hence $\theta\to1$ and

$$
\boxed{i\to i_L\frac{A_c}{A_a},\qquad v\to\frac{V_m i_L}{zF}\,\frac{A_c}{A_a}}
$$

The law is now linear. Each unit of TiN area carries the fixed current density $i_L$, so the feedback through $E_{\rm mix}$ no longer reduces it. The total current $A_ai$ tends to $A_ci_L$ and does not depend on the Al area.

**Tafel limit, $r/r_*\to\infty$.** Here $q\to0$, and $\theta\le q$ forces $\theta\to0$. Then $i/i_T=(1-\theta)^{n_0}\to1$, which restores the power law.

At fixed kinetics and fixed $i_L$, the linear law therefore belongs to small area ratios and the power law to large ones. A larger TiN area spreads the reduction current and relieves the depletion.

## Local exponent between the limits

I define $n=d\ln i/d\ln r$. The logarithm of the equation for $\theta$ is

$$
\ln\theta-n_0\ln(1-\theta)=(1-n_0)(\ln r_*-\ln r).
$$

Differentiating with respect to $\ln r$ gives

$$
\left(1+\frac{n_0\theta}{1-\theta}\right)\frac{d\ln\theta}{d\ln r}=-(1-n_0).
$$

Because $i=r\,i_L\theta$, the exponent is $n=1+d\ln\theta/d\ln r$. Therefore

$$
n=1-\frac{(1-n_0)(1-\theta)}{1-(1-n_0)\theta}
=\frac{n_0}{1-(1-n_0)\theta}
=\frac{b_c}{b_c+(1-\theta)b_a}.
$$

This rises from $n_0$ at $\theta=0$ to 1 at $\theta=1$. Doubling $r$ consequently multiplies the etch rate by a factor between $2^{n_0}$ and 2.

## Numerical illustration

I take long, parallel Al lines whose tops are covered by an insulating mask. The two sidewalls of each line are exposed, and one stripe of bare TiN belongs to each line. For line height $H$ and stripe width $s$, the area ratio is

$$
r=\frac{s}{2H}.
$$

The given dimensions are $H=$ 1000 nm and $s=$ 0.2 mm. All electrochemical and metal parameters below are assumed values of the model:

| Assumed parameter | Value |
|---|---|
| $E_a$ | −0.9 V |
| $E_c$ | −0.3 V |
| $b_a$ | 0.025 V |
| $b_c$ | 0.05 V |
| $i_{a0}$ | 0.001 A/m² |
| $i_{c0}$ | 0.0001 A/m² |
| $i_L$ | 0.1 A/m² |
| $V_m$ | 10 cm³/mol |
| $z$ | 3 |

The slopes give $n_0=$ 0.667. The equal-area current density is $i_1=$ 0.642 A/m², and the crossover ratio is $r_*=$ 265. I solve the equation for $\theta$ at the given stripe width and again at twice that width, keeping $H$ fixed:

| Quantity | Width $s$ | Width $2s$ |
|---|---|---|
| $r$ | 100 | 200 |
| $\theta$ | 0.666 | 0.598 |
| $i$ (A/m²) | 6.66 | 12.0 |
| $E_{\rm mix}$ (V) | −0.680 | −0.665 |
| Local exponent $n$ | 0.857 | 0.833 |
| Initial sidewall etch rate $v$ (nm/s) | 0.230 | 0.413 |

For the original width, the Tafel formula without depletion would give $E_T=$ −0.662 V and $i_T=$ 13.8 A/m². The full supply limit would give $r\,i_L=$ 10.0 A/m². The solved current density lies below both.

Doubling the exposed TiN width multiplies the model's initial Al etch rate by **1.80**. This lies between the Tafel factor $2^{n_0}=$ 1.59 and the diffusion-limited factor 2.